# Matthiessen's Rule and Diffuse Boundary Scattering in a Thick Circular Wire: a program that tests the result

```python
# Result under test: for gray phonons in a circular wire with diffuse walls,
#   k/k0 = F(K) = 1 - (3/4) K + (3/8) K^3 + ...,   K = mfp / D,
# while Matthiessen's rule with the Casimir length D gives 1/(1+K).
# Its leading reduction K is therefore 4/3 of the true one.
# D: wire diameter, mfp: bulk mean free path, k0: bulk conductivity,
# theta: angle to the wire axis z, s: backward distance to wall in cross-section.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def make_chord_formula(n):
    """F(K) from the integral over parallel chords, with expm1 to reduce cancellation."""
    angle, weight = gauss(0, np.pi / 2, n)
    sin_t, cos_t = np.sin(angle)[:, None], np.cos(angle)[:, None]
    cos_a = np.cos(angle)[None, :]
    full_weight = (weight[:, None] * weight[None, :]
                   * sin_t**2 * cos_t**2 * cos_a)

    def conductivity_ratio(K):
        t = cos_a / (K * sin_t)
        return 12 * K / np.pi * np.sum(full_weight * (t + np.expm1(-t)))
    return conductivity_ratio


F = make_chord_formula(120)
F_fine = make_chord_formula(220)


def matthiessen(K):
    return 1 / (1 + K)


for K in (0.05, 0.5, 5.0, 500.0):
    assert abs(F(K) / F_fine(K) - 1) < 1e-5


# --- the local solution satisfies the Boltzmann equation (D = 1) ---
def local_solution(x, y, theta, phi, mfp):
    b = x * np.cos(phi) + y * np.sin(phi)
    s = b + np.sqrt(b * b + 0.25 - x * x - y * y)
    return mfp * np.cos(theta) * (1 - np.exp(-s / (mfp * np.sin(theta))))


step = 1e-5
for x, y, theta, phi, mfp in ((0.1, 0.2, 0.7, 2.0, 0.3), (-0.3, 0.1, 1.2, 0.4, 1.5)):
    dx, dy = step * np.cos(phi), step * np.sin(phi)
    slope = (local_solution(x + dx, y + dy, theta, phi, mfp)
             - local_solution(x - dx, y - dy, theta, phi, mfp)) / (2 * step)
    residual = (np.sin(theta) * slope
                + local_solution(x, y, theta, phi, mfp) / mfp - np.cos(theta))
    assert abs(residual) < 1e-6


# --- reduction from the cross-section average, without chords ---
def reduction_by_area(K):
    w, ww = gauss(0, 1, 100)
    p1, q1 = gauss(0, np.pi / 2, 60)
    p2, q2 = gauss(np.pi / 2, np.pi, 60)
    phi, wp = np.concatenate([p1, p2]), np.concatenate([q1, q2])
    theta, wt = gauss(0, np.pi / 2, 50)
    r = 0.5 * (1 - w**2)
    area_weight = ww * w * r * 8            # (2/R^2) r dr with R = 1/2
    s = (r[:, None] * np.cos(phi)
         + np.sqrt(0.25 - (r[:, None] * np.sin(phi))**2))
    total = 0.0
    for th, wth in zip(theta, wt):
        mean = area_weight @ np.exp(-s / (K * np.sin(th))) @ wp / np.pi
        total += wth * 3 * np.sin(th) * np.cos(th)**2 * mean
    return total


for K in (0.05, 0.1, 1.0):
    assert abs(reduction_by_area(K) / (1 - F(K)) - 1) < 1e-3
slope_area = reduction_by_area(0.05) / 0.05
assert abs(slope_area - (0.75 - 0.375 * 0.05**2)) < 1e-3

# --- thick and thin limits ---
slope_thick = (1 - F_fine(0.01)) / 0.01
assert abs(slope_thick - 0.75) < 1e-4
K = 0.05
cubic = (F_fine(K) - 1 + 0.75 * K) / K**3
assert abs(cubic - (3 / 8 + 45 / 64 * K**2)) < 2e-3
thin_product = 1000 * F_fine(1000.0)
assert abs(thin_product - 1) < 0.01
leading_ratio = (1 - matthiessen(1e-4)) / (1 - F_fine(1e-4))
assert abs(leading_ratio - 4 / 3) < 1e-3


# --- phonon random walk with diffuse cosine-law walls (D = 2) ---
def random_walk(K, rng, walkers=150000, burn_in=15, events=40):
    mfp = 2 * K
    radius = np.sqrt(rng.random(walkers))
    angle = 2 * np.pi * rng.random(walkers)
    x, y = radius * np.cos(angle), radius * np.sin(angle)
    at_wall = np.zeros(walkers, bool)
    path = square = hits = weighted_hits = 0.0
    for event in range(burn_in + events):
        u, az = rng.random(walkers), 2 * np.pi * rng.random(walkers)
        nz = 2 * u - 1
        rho = np.sqrt(1 - nz**2)
        nx, ny = rho * np.cos(az), rho * np.sin(az)
        normal, side = np.sqrt(u), np.sqrt(1 - u)
        tangent = side * np.cos(az)
        nx = np.where(at_wall, -normal * x - tangent * y, nx)
        ny = np.where(at_wall, -normal * y + tangent * x, ny)
        nz = np.where(at_wall, side * np.sin(az), nz)
        a = nx**2 + ny**2
        b = x * nx + y * ny
        room = np.maximum(1 - x**2 - y**2, 0)
        to_wall = (-b + np.sqrt(b * b + a * room)) / a
        free = rng.exponential(mfp, walkers)
        at_wall = to_wall < free
        flight = np.minimum(to_wall, free)
        x, y = x + flight * nx, y + flight * ny
        norm = np.where(at_wall, np.hypot(x, y), 1.0)
        x, y = x / norm, y / norm
        if event >= burn_in:
            path += flight.sum()
            square += ((flight * nz)**2).sum()
            hits += at_wall.sum()
            weighted_hits += (3 * nz[at_wall]**2).sum()
    # successive flights have independent signs of n_z: diffusivity from squares
    return (1.5 * square / (mfp * path), 2 * hits / path,
            2 * weighted_hits / path)


rng = np.random.default_rng(7)
walk_thick = random_walk(0.2, rng)
walk_thin = random_walk(2.0, rng)
assert abs(walk_thick[0] / F(0.2) - 1) < 0.006
assert abs(walk_thick[0] / matthiessen(0.2) - 1) > 0.012
assert abs(walk_thin[0] / F(2.0) - 1) < 0.01
for walk in (walk_thick, walk_thin):
    assert abs(walk[1] - 1) < 0.01
    assert abs(walk[2] - 0.75) < 0.01

# --- where Matthiessen's rule goes from over- to underestimating the reduction ---
grid = np.geomspace(0.02, 1000, 60)
signs = np.sign([F(K) - matthiessen(K) for K in grid])
assert signs[0] > 0 and signs[-1] < 0 and np.sum(signs[1:] != signs[:-1]) == 1
crossing = brentq(lambda K: F(K) - matthiessen(K), 0.5, 100)

# --- worked example: SiC wire, rough typical parameters ---
D_nm, mfp_nm, speed, T, T_cut = 1000.0, 100.0, 8000.0, 300.0, 900.0
rough_nm, length_um = 1.0, 100.0
K0 = mfp_nm / D_nm
u, wu = gauss(0, 1, 100)
xf, wx = u**2, 2 * u * wu                 # frequency / cutoff frequency
half = 0.5 * xf * T_cut / T
mode_heat = (half / np.sinh(half))**2     # mode heat capacity / k_B
q_cut = const.k * T_cut / (const.hbar * speed)
heat_capacity = 3 * const.k * q_cut**3 / (2 * np.pi**2) * np.sum(wx * xf**2 * mode_heat)
k_bulk = heat_capacity * speed * mfp_nm * 1e-9 / 3
red_true, red_matt = 1 - F(K0), 1 - matthiessen(K0)

# --- neglected: spread of mean free paths, mfp ~ 1/frequency^2, same k_bulk ---
mfp_cut = mfp_nm * np.sum(wx * xf**2 * mode_heat) / np.sum(wx * mode_heat)


def spectral_reduction(diameter, law):
    values = np.array([1 - law(mfp_cut / (diameter * f * f)) for f in xf])
    return np.sum(wx * mode_heat * values) / np.sum(wx * mode_heat)


spec_true = spectral_reduction(D_nm, F)
spec_matt = spectral_reduction(D_nm, matthiessen)
root_law = spectral_reduction(1e2 * D_nm, F) / spectral_reduction(1e4 * D_nm, F)
assert abs(root_law / 10 - 1) < 0.03      # ~ D^(-1/2) if walls are fully diffuse at every frequency


# --- neglected: specular part of reflection, weighted as in the thick limit ---
def mean_specularity(q):
    mu, wm = gauss(0, 1, 200)
    return 4 * np.sum(wm * mu * (1 - mu**2)
                      * np.exp(-4 * (q * rough_nm * 1e-9 * mu)**2))


q_typical = q_cut * np.sum(wx * xf**3 * mode_heat) / np.sum(wx * xf**2 * mode_heat)
q_long = q_cut * np.sqrt(mfp_cut / D_nm)

print(f"thick slope (1-F)/K at K=0.01: {slope_thick:.5f}")
print(f"same slope, area quadrature, K=0.05: {slope_area:.5f}")
print(f"cubic coefficient estimate at K=0.05: {cubic:.4f}")
print(f"thin limit K*F at K=1000: {thin_product:.4f}")
print(f"ratio of reductions at K=0.0001: {leading_ratio:.4f}")
print("K, F, Matthiessen, ratio of reductions (Matthiessen/true):")
for K in (0.01, 0.05, 0.1, 0.2, 0.5, 1.0, 2.0, 10.0):
    print(f"  {K:5.2f}  {F(K):.5f}  {matthiessen(K):.5f}"
          f"  {(1 - matthiessen(K)) / (1 - F(K)):.4f}")
print(f"curves cross at K = {crossing:.3f}")
print(f"random walk F at K=0.2: {walk_thick[0]:.4f}")
print(f"random walk F at K=2.0: {walk_thin[0]:.4f}")
print(f"wall hits per path, times D (K=0.2): {walk_thick[1]:.4f}")
print(f"same, weighted by 3 n_z^2 (K=0.2): {walk_thick[2]:.4f}")
print(f"SiC wire: D = {D_nm:.0f} nm, mfp = {mfp_nm:.0f} nm, K = {K0:.2f}")
print(f"speed = {speed:.0f} m/s, T = {T:.0f} K, cutoff = {T_cut:.0f} K")
print(f"acoustic heat capacity: {heat_capacity / 1e6:.3f} MJ/(m^3 K)")
print(f"bulk conductivity: {k_bulk:.1f} W/(m K)")
print(f"wire conductivity, Boltzmann: {k_bulk * F(K0):.1f} W/(m K)")
print(f"wire conductivity, Matthiessen: {k_bulk * matthiessen(K0):.1f} W/(m K)")
print(f"reduction, Boltzmann: {100 * red_true:.3f} %")
print(f"reduction, Matthiessen: {100 * red_matt:.3f} %")
print(f"leading reductions 3K/4 and K: {75 * K0:.2f} % and {100 * K0:.2f} %")
print(f"spectral model: mfp at cutoff = {mfp_cut:.1f} nm")
print(f"spectral reduction, Boltzmann: {100 * spec_true:.2f} %")
print(f"spectral reduction, Matthiessen: {100 * spec_matt:.2f} %")
print(f"spectral ratio Matthiessen/Boltzmann: {spec_matt / spec_true:.4f}")
print(f"spectral reduction at 100 D over that at 10000 D: {root_law:.3f}")
print(f"roughness: {rough_nm:.1f} nm")
print(f"typical wavelength: {2e9 * np.pi / q_typical:.3f} nm")
print(f"mean specularity, typical phonon: {mean_specularity(q_typical):.4f}")
print(f"wavelength of phonons with mfp = D: {2e9 * np.pi / q_long:.2f} nm")
print(f"mean specularity, phonons with mfp = D: {mean_specularity(q_long):.4f}")
print(f"gray reduction at 400 K (mfp ~ 1/T): {100 * (1 - F(K0 * T / 400)):.3f} %")
print(f"mfp/length for a {length_um:.0f} um wire: {mfp_nm / (1e3 * length_um):.4f}")
print("all tests passed")
```

Running it gives:

```
thick slope (1-F)/K at K=0.01: 0.74996
same slope, area quadrature, K=0.05: 0.74906
cubic coefficient estimate at K=0.05: 0.3768
thin limit K*F at K=1000: 0.9970
ratio of reductions at K=0.0001: 1.3332
K, F, Matthiessen, ratio of reductions (Matthiessen/true):
   0.01  0.99250  0.99010  1.3202
   0.05  0.96255  0.95238  1.2714
   0.10  0.92538  0.90909  1.2183
   0.20  0.85330  0.83333  1.1361
   0.50  0.67464  0.66667  1.0245
   1.00  0.49286  0.50000  0.9859
   2.00  0.32086  0.33333  0.9816
  10.00  0.08726  0.09091  0.9960
curves cross at K = 0.701
random walk F at K=0.2: 0.8536
random walk F at K=2.0: 0.3213
wall hits per path, times D (K=0.2): 0.9999
same, weighted by 3 n_z^2 (K=0.2): 0.7490
SiC wire: D = 1000 nm, mfp = 100 nm, K = 0.10
speed = 8000 m/s, T = 300 K, cutoff = 900 K
acoustic heat capacity: 1.481 MJ/(m^3 K)
bulk conductivity: 395.0 W/(m K)
wire conductivity, Boltzmann: 365.5 W/(m K)
wire conductivity, Matthiessen: 359.1 W/(m K)
reduction, Boltzmann: 7.462 %
reduction, Matthiessen: 9.091 %
leading reductions 3K/4 and K: 7.50 % and 10.00 %
spectral model: mfp at cutoff = 27.5 nm
spectral reduction, Boltzmann: 26.51 %
spectral reduction, Matthiessen: 27.34 %
spectral ratio Matthiessen/Boltzmann: 1.0316
spectral reduction at 100 D over that at 10000 D: 9.875
roughness: 1.0 nm
typical wavelength: 0.598 nm
mean specularity, typical phonon: 0.0045
wavelength of phonons with mfp = D: 2.57 nm
mean specularity, phonons with mfp = D: 0.0803
gray reduction at 400 K (mfp ~ 1/T): 5.609 %
mfp/length for a 100 um wire: 0.0010
all tests passed
```
